# The orthodox single-electron tunnelling rate and its detailed balance

**Q.** You want to charge a metal nanocrystal one electron at a time through a thin oxide, and to describe each transfer by a rate. Before any rate, what is the energy of such an event? The nanocrystal's potential changes while the electron arrives, so I do not know which voltage to use.

**A.** Let us compute it. I use atomic units, $e=\hbar=1$, so the electron has charge $-1$ and resistance is measured in $\hbar/e^2$. The nanocrystal holds $n$ extra electrons. It couples to a grounded electrode through a tunnel capacitance $C_t$ and to a gate at voltage $V_g$ through $C_g$; no electron crosses the gate oxide. With $C=C_t+C_g$, its potential $\phi_n$ follows from its charge:

$$C_t\phi_n+C_g(\phi_n-V_g)=-n\;\Rightarrow\;\phi_n=\frac{C_gV_g-n}{C}.$$

The capacitors store $\tfrac12C_t\phi_n^2+\tfrac12C_g(V_g-\phi_n)^2$. The gate source has delivered the charge $C_g(V_g-\phi_n)$ at voltage $V_g$, and that work must be subtracted. The grounded electrode sits at zero potential, so its source does no work. Hence

$$F(n)=\tfrac12C_t\phi_n^2+\tfrac12C_g(V_g-\phi_n)^2-C_gV_g(V_g-\phi_n).$$

Expanding the square gives $-C_gV_g\phi_n$, which cancels the $+C_gV_g\phi_n$ from the source term. What remains is

$$F(n)=\tfrac12C\phi_n^2-\tfrac12C_gV_g^2.$$

**Q.** And the energy released when one electron enters?

**A.** Call it $W_n=F(n)-F(n+1)$. Since $\phi_n-\phi_{n+1}=1/C$,

$$W_n=\tfrac12C(\phi_n-\phi_{n+1})(\phi_n+\phi_{n+1})=\frac{\phi_n+\phi_{n+1}}2=\frac{C_gV_g}{C}-\frac{n+\frac12}{C}.$$

So the voltage you asked for is the mean of the potentials before and after the event. Positive $W_n$ means that the circuit gives energy to the electron.

**Q.** That is electrostatics. Where does a rate come from? A Hamiltonian gives amplitudes.

**A.** From weak coupling between two continuous spectra. Let a state in the donor have energy $\varepsilon$ and one in the acceptor $\varepsilon'$, each counted from its own electrode's Fermi level. I take both sides to be the same metal, so there is no built-in offset. Tunnelling couples the two states with a matrix element $t$. The electron gains $\varepsilon'-\varepsilon$ and the circuit releases $W$, so energy conservation requires $\varepsilon'=\varepsilon+W$. To leading order in $|t|^2$, the golden rule gives

$$\Gamma(W)=2\pi\sum|t|^2 f(\varepsilon)\,[1-f(\varepsilon')]\,\delta(\varepsilon+W-\varepsilon'),\qquad f(\varepsilon)=\frac1{e^{\varepsilon/kT}+1}.$$

The sum runs over pairs of states with equal spin. The first Fermi factor says that the initial state is filled, the second that the final state is empty. Different pairs leave the electrodes in different, orthogonal states, so probabilities add and not amplitudes.

**Q.** You have assumed thermal occupations on both sides, even just after an event.

**A.** Yes. Electrons must relax within each electrode between events, and both electrodes have the same temperature. I also assume that the source charges readjust without exchanging energy with other modes; we can relax that later.

Now let $|t|^2$ and the densities of states per spin, $D$ and $D'$, be constant near the Fermi levels. The sums become integrals, and the delta function removes the one over $\varepsilon'$:

$$\Gamma(W)=\frac1R\int_{-\infty}^{\infty}f(\varepsilon)[1-f(\varepsilon+W)]\,d\varepsilon,\qquad \frac1R=2\times2\pi|t|^2DD'.$$

The first factor of 2 counts the spins. For now $R$ is a name for this combination.

**Q.** Can the integral be done in closed form?

**A.** Write $f=f(\varepsilon)$ and $f'=f(\varepsilon+W)$. Adding and subtracting $ff'$ gives

$$f-f'=f(1-f')-f'(1-f).$$

From the Fermi function, $f/(1-f)=e^{-\varepsilon/kT}$ and $f'/(1-f')=e^{-(\varepsilon+W)/kT}$. Dividing the second by the first,

$$\frac{f'(1-f)}{f(1-f')}=e^{-W/kT}.$$

So $f-f'=f(1-f')\,(1-e^{-W/kT})$, and for $W\neq0$

$$\int f(1-f')\,d\varepsilon=\frac{1}{1-e^{-W/kT}}\int[f(\varepsilon)-f(\varepsilon+W)]\,d\varepsilon .$$

For the last integral, write the difference as an integral of the slope and exchange the order:

$$\int d\varepsilon\int_0^W dw\,\left[-\frac{df}{d\varepsilon}(\varepsilon+w)\right]=\int_0^Wdw\,[f(-\infty)-f(\infty)]=W.$$

The rate is therefore

$$\boxed{\Gamma(W)=\frac1R\,\frac{W}{1-e^{-W/kT}}}$$

In SI units $R$ is replaced by $e^2R$, with $W$ in joules.

**Q.** At $W=0$ this is zero over zero.

**A.** The limit is finite. For small $W$ the denominator is $W/kT$ to first order, so $\Gamma(0)=kT/R$. Thermal smearing leaves filled states facing empty ones even when the event releases nothing. There are two other limits. For $W\gg kT$ the exponential vanishes and $\Gamma\to W/R$: an energy window of width $W$ is open. For $W$ negative with $|W|\gg kT$,

$$\Gamma=\frac1R\frac{|W|}{e^{|W|/kT}-1}\to\frac{|W|}{R}\,e^{-|W|/kT}.$$

This is Coulomb blockade at this order: the event must borrow the energy $|W|$ from the electrons' heat.

**Q.** You still owe me a reason to call $R$ a resistance.

**A.** Take a junction held at a fixed voltage $V$, with no charging energy. Each electron going downhill releases $V$, and each one going back releases $-V$. With $x=V/kT$,

$$\Gamma(V)=\frac VR\frac{e^x}{e^x-1},\qquad \Gamma(-V)=\frac{-V}{R(1-e^{x})}=\frac VR\frac1{e^x-1}.$$

The difference is $V/R$, which is Ohm's law at any temperature within this model. So $R$ is the resistance that the junction would show without charging effects.

**Q.** The net current could be right while the separate forward and reverse rates are wrong.

**A.** The fluctuations separate them. If forward and reverse events are independent and random, the mean transferred number grows at $\Gamma(V)-\Gamma(-V)$ and its variance grows at $\Gamma(V)+\Gamma(-V)$. Both can be found without the golden rule. I took two spinless electron seas with 400 levels each, spaced by $0.1\,kT$, and coupled every level on one side equally to every level on the other, with $1/R=2\pi|t|^2DD'=10^{-4}$ (no factor of 2, since there is no spin). I evolved this system numerically with its full one-electron Hamiltonian and took the growth of mean and variance between times $15\,\hbar/kT$ and $40\,\hbar/kT$. For $V=1.5\,kT$ the rates in units of $kT/R$ are:

| | from the evolution | from the formula |
|---|---|---|
| forward | 1.930 | 1.931 |
| reverse | 0.4306 | 0.4308 |

**Q.** Now detailed balance. Which event is the reverse of adding an electron to a nanocrystal with $n$?

**A.** Removing one from the nanocrystal with $n+1$. It starts where the first event ended, so it releases $F(n+1)-F(n)=-W_n$. Removing an electron from the state $n$ leads to $n-1$ and is a different event, with a different energy. For the true pair,

$$\frac{\Gamma(W)}{\Gamma(-W)}=\frac{W}{1-e^{-W/kT}}\cdot\frac{1-e^{W/kT}}{-W}=\frac{e^{W/kT}-1}{1-e^{-W/kT}}=e^{W/kT}.$$

The last step takes a factor $e^{W/kT}$ out of the numerator.

**Q.** Is that an accident of constant $|t|^2$?

**A.** No. We found that $f(1-f')=e^{W/kT}f'(1-f)$ at each energy. The left side weights a forward transfer between two states, and the right side weights the transfer back between the same two. The Hamiltonian is Hermitian, so $|t|^2$ is the same both ways. Whatever $|t|^2$ and the densities of states do with energy, they multiply both sides equally, and the factor $e^{W/kT}$ comes out of the integral. The closed form of the rate was derived for constant coupling and constant densities of states; the ratio holds without that assumption.

**Q.** Then what would break the ratio?

**A.** Unequal temperatures. If the donor is at $T_1$ and the acceptor at $T_2$, the ratio at one energy is

$$\frac{f_1(\varepsilon)[1-f_2(\varepsilon+W)]}{f_2(\varepsilon+W)[1-f_1(\varepsilon)]}=\exp\left(-\frac{\varepsilon}{kT_1}+\frac{\varepsilon+W}{kT_2}\right),$$

which now depends on $\varepsilon$. One can still define an effective temperature by setting the ratio of the total rates equal to $e^{W/kT_{\rm eff}}$. For 300 K and 900 K, numerical integration gives $T_{\rm eff}=663$ K at $W=0.02$ eV and 760 K at $W=1$ eV. No single temperature serves both.

**Q.** Suppose the temperatures are equal. Does the nanocrystal reach thermal equilibrium?

**A.** With one electrode, yes. Let $P_n$ be the probability of $n$ electrons. The net flux from $n$ to $n+1$ is

$$J_n=P_n\Gamma(W_n)-P_{n+1}\Gamma(-W_n),\qquad \frac{dP_n}{dt}=J_{n-1}-J_n.$$

In the stationary state all $J_n$ are equal. They vanish at large $|n|$, where the charging energy suppresses $P_n$, so they vanish everywhere. Then

$$\frac{P_{n+1}}{P_n}=e^{W_n/kT}=e^{-[F(n+1)-F(n)]/kT},$$

and so $P_n\propto e^{-F(n)/kT}$. The resistance has dropped out: it sets how fast equilibrium is reached, not what it is.

**Q.** And with a second electrode, as in a transistor?

**A.** Each junction keeps its own rate ratio, but the two make conflicting demands. With a bias $V$ split evenly, an electron entering from the left releases $W_n+V/2$ and one entering from the right $W_n-V/2$. Zero flux at the left junction needs $P_{n+1}/P_n=e^{(W_n+V/2)/kT}$; at the right it needs $e^{(W_n-V/2)/kT}$. Both cannot hold for $V\ne0$, so a current flows.

**Q.** Give me numbers for the one-electrode case.

**A.** Take a gold nanocrystal 5 nm across in SiO$_2$, 2 nm from a gold electrode and 8 nm from a gold gate, at 300 K, where $kT=0.02585$ eV. I choose the round values $C_t=1.1$ aF, $C_g=0.5$ aF, $R=10^{16}$ ohm and $V_g=0.30$ V. The charging step is $e^2/C=0.1001$ eV, so

$$W_0=\frac{0.5}{1.6}\times0.30-\frac{0.1001}{2}=0.0437\ \text{eV},\qquad \frac{W_0}{kT}=1.690.$$

At $W=0$ the rate would be $kT/(e^2R)=16.14$ s$^{-1}$. Hence

$$\Gamma(W_0)=16.14\times\frac{1.690}{1-e^{-1.690}}=33.4\ \text{s}^{-1},\qquad \Gamma(-W_0)=\frac{33.44}{e^{1.690}}=\frac{33.44}{5.42}=6.17\ \text{s}^{-1}.$$

In atomic units $R=2.43\times10^{12}$ and the forward rate is $8.09\times10^{-16}$.

**Q.** Does the nanocrystal then hold one electron?

**A.** Most of the time. A second electron would release $W_1=-0.056$ eV, so it must be lifted thermally. The equilibrium probabilities are 0.142 for no extra electron, 0.770 for one and 0.087 for two. The fluxes between the first two states balance:

$$0.142\times33.4\approx0.770\times6.17\approx4.75\ \text{s}^{-1}.$$

The charge keeps fluctuating, with equal traffic both ways. If I add a second electrode through another junction of $10^{16}$ ohm, keep $W_n$ fixed and apply a bias of 0.10 V, the numerical solution of the rate equations gives a net flux of 17.8 electrons per second.

**Q.** A memory must keep its charge with the gate off. Does this one?

**A.** No. At $V_g=0$ the stored electron releases $e^2/2C=0.0501$ eV by leaving. The formula gives a loss rate of 36.5 s$^{-1}$, a mean lifetime of 27 ms. In this model the lifetime at fixed $W$ and $T$ is proportional to $R$, so longer storage at the same $W$ and $T$ needs a far more opaque oxide. A real device can also hold the electron in a metal whose Fermi level lies below the conduction band of a silicon channel; my choice of equal metals leaves that out.

**Q.** And in a warm device?

**A.** At 358 K, with $R$ and $W_0$ held fixed, the rates at $V_g=0.30$ V become 36.0 and 8.74 s$^{-1}$. The reverse rate grows by a larger factor because it depends on thermal activation.

**Q.** You chose $C$ and $R$ freely. Do they belong to this geometry?

**A.** Roughly. A 5 nm sphere 2 nm from one metal plane in a medium of permittivity 3.9 has a capacitance of 1.52 aF by summing image charges; I use 1.6 aF with the gate present. In a uniform field the sphere's centre, 4.5 nm up a 15 nm gap, would sit at 0.30 of the gate voltage; I use $C_g/C=0.31$. Solving the electrostatics of the sphere between both planes gives 1.555 aF and $C_g/C=0.29$, which would lower $W_0$ to 0.035 eV and the forward rate from 33.4 to 29.5 s$^{-1}$.

For $R$, let $\kappa$ be the decay constant of the wave function in the oxide, $d$ the gap and $r$ the radius. The transmission is about $e^{-2\kappa d}$. Integrating over the lateral wavevector $q$, which adds $q^2d/\kappa$ to the exponent, gives $\kappa/(4\pi d)$ channels per area. The gap widens as $\rho^2/2r$ with distance $\rho$ from the axis, which leaves an effective area $\pi r/\kappa$. So

$$\frac1R\sim\frac{2e^2}{h}\,\frac{r}{4d}\,e^{-2\kappa d}.$$

A rough barrier of 4.2 eV and an oxide mass of 0.42 electron masses give $3\times10^{16}$ ohm. This is a rough guide only, and it can be wrong by more than a factor of ten: the prefactor of the transmission was set to one, and the rough barrier and mass enter a large exponent. An oxide mass of 0.30 instead of 0.42, for example, lowers the estimate by a factor of more than 50.

**Q.** An oxide is not an inert gap. Its ions respond to the charge.

**A.** True, and at $W_0$ the correction is not small. The ions are too slow to follow the electron through the barrier, so they relax afterwards. If all capacitances scale with the permittivity, the energy given up in that relaxation is

$$\lambda=\frac{e^2}{2C}\left(\frac{3.9}{2.1}-1\right)=0.043\ \text{eV},$$

where 2.1 is a rough permittivity for the electrons alone. I represent the lattice by one oscillator with a rough quantum of 0.10 eV. Let $p(E)$ be the probability that it takes up energy $E$, found from the overlaps of its states before and after the displacement. Then

$$\Gamma_{\rm ph}(W)=\sum_Ep(E)\,\Gamma(W-E).$$

Numerically this lowers the forward rate to 0.70 of the orthodox value, if $1/R$ means the slope of the rate at large $W$. The number depends on the rough quantum: at the same $\lambda$, 0.06 eV gives about 0.65 and 0.15 eV gives 0.76.

**Q.** Then detailed balance must be lost, since energy leaks away.

**A.** An oscillator in equilibrium also gives energy back, with $p(-E)=e^{-E/kT}p(E)$. This holds because each transition between two of its levels has the same squared overlap both ways, while the starting populations differ by the Boltzmann factor. Therefore

$$\Gamma_{\rm ph}(-W)=\sum_Ep(E)\,e^{-(W+E)/kT}\,\Gamma(W+E)=e^{-W/kT}\sum_Ep(-E)\,\Gamma(W+E).$$

Renaming $E\to-E$ turns the last sum into $\Gamma_{\rm ph}(W)$. The rate changes; the ratio stays.

**Q.** A small nanocrystal has discrete levels, too.

**A.** With one conduction electron per atom it has about 3900 conduction electrons and a mean level spacing of 1.9 meV, or 0.07 of $kT$. So many levels take part. Their couplings differ, however. If I draw each squared coupling as the square of a normal random number, the forward rate varies from one nanocrystal to the next with a standard deviation of 15% of its mean. That draw describes a metal without spin-orbit coupling. In gold this coupling is strong; in that limit each squared coupling is a sum of four squared normal numbers, and the spread halves to about 8%.

**Q.** And the barrier, which is thinner for energetic electrons?

**A.** Measured from the midpoint between the two Fermi levels, the energy window is symmetric, so the part of the transmission linear in energy cancels. Integrating the WKB transmission of the tilted barrier, with $R$ fixed at zero bias, changes the rate at $W_0$ by about 0.1%. At $W=1$ eV the rate is already 1.56 times the orthodox value. This factor follows the rough oxide mass: it is 1.39 for a mass of 0.30 and 1.68 for 0.50.

**Q.** So how close is this to a real nanocrystal memory?

**A.** The size, the materials and the 2 nm oxide are of a realistic kind, but the drive is not. Write pulses are typically several volts or more, far above 0.30 V, and there a constant $R$ fails, as the factor 1.56 at 1 eV already signals. Here the field along the shortest path through the tunnel oxide averages 0.47 MV/cm before charging, against a rough breakdown field of 10 MV/cm. Real devices also usually charge from a silicon channel, whose band edge breaks the assumption of a constant density of states; I have not sized that. Within the gold example, lattice relaxation costs roughly 25 to 35% of the rate and uneven couplings scatter it by 8 to 15%, so 33 s$^{-1}$ deserves at most one significant figure even if $R$ were known. Stray charges in the oxide, which I left out, also shift $W_0$. If they move the nanocrystal's potential as much as a quarter of an electron would, the rate becomes about 23 or 46 s$^{-1}$, depending on their sign.

**Q.** Last doubt: when does the golden rule itself fail?

**A.** When the charge state is too short-lived to have a definite energy. A charge on the nanocrystal decays in a time of order $RC$, which blurs its energy by about $1/(RC)$. For this to be small against the charging energy $1/C$ we need $R\gg1$, that is, $R\gg\hbar/e^2$. Here $R$ is $4\times10^{11}$ times $h/e^2$, so this condition is met by a wide margin. In a junction with $R$ near $h/e^2$, higher orders in $|t|^2$ matter and the rate derived here is no longer enough.

With two electrodes there is a second limit, even at large $R$. Deep in the blockade at low temperature, the rate derived here becomes exponentially small. A process of the next order, in which one electron enters and another leaves together, can then carry most of the current.
